# Why a metal electrode replaces the Marcus inverted region by a plateau: a program that tests the result

```python
"""
Result under test: electron transfer from a metal to an empty acceptor,
    k(W) = (Gamma/hbar) * integral f(e) g(lam - W - e) de,
rises monotonically to the plateau Gamma/hbar, although every single
electrode level e has a Marcus inverted region.
W    driving force for an electron at the Fermi level (eV)
lam  reorganisation energy (eV);  kT  thermal energy (eV)
e    electrode level measured from the Fermi level (eV)
f    Fermi function;  g  normalised Gaussian of variance 2*lam*kT
Gamma  level width 2*pi*V^2*rho, constant unless stated otherwise
Rates called 'fraction' are in units of Gamma/hbar.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.special import erfc, expit

KB_EV = const.k / const.e
HBAR_EVS = const.hbar / const.e
TEMP = 298.0
kT = KB_EV * TEMP
LAM = 0.8
K_PLATEAU = 2.0e4        # s^-1, rough
THICK = 2.0              # nm, rough
SIGMA = math.sqrt(2 * LAM * kT)


def gauss(y, lam=LAM, th=kT):
    return np.exp(-y**2 / (4 * lam * th)) / np.sqrt(4 * np.pi * lam * th)


def fraction(W, lam=LAM, th=kT, bottom=-6.0):
    e = np.linspace(bottom, 6.0, 8001)
    return trapezoid(expit(-e / th) * gauss(lam - W - e, lam, th), e)


def marcus_relative(W):
    return math.exp(-(LAM - W)**2 / (4 * LAM * kT))


# --- Exact quantum dynamics of a discrete band plus one acceptor level ---
# Time is in units of hbar/eV; nuclei are frozen during each run.
spacing, width = 0.02, 2.0e-5
band = np.linspace(-3.0, 3.0, 301)
coupling = math.sqrt(width * spacing / (2 * math.pi))
t1, t2 = 50.0, 100.0
acceptor = np.arange(-1.75, 1.351, 0.05)
growth = np.zeros((len(acceptor), len(band)))
for i, level in enumerate(acceptor):
    H = np.diag(np.concatenate(([level], band)))
    H[0, 1:] = H[1:, 0] = coupling
    E, U = np.linalg.eigh(H)
    p1 = np.abs(U[1:] @ (np.exp(-1j * E * t1) * U[0]))**2
    p2 = np.abs(U[1:] @ (np.exp(-1j * E * t2) * U[0]))**2
    growth[i] = (p2 - p1) / ((t2 - t1) * width)
occupied = expit(-band / kT)
near_fermi = np.abs(band) < 0.05
dynamics, slice_rate = {}, {}
for W in (0.8, 1.1, 1.4):
    # nuclear position at which the two parabolas differ by the level energy
    q = (LAM - W - acceptor) / (2 * LAM)
    weight = np.exp(-LAM * q**2 / kT)
    weight /= weight.sum()
    dynamics[W] = weight @ (growth @ occupied)
    slice_rate[W] = weight @ growth[:, near_fermi].sum(axis=1)
    assert abs(dynamics[W] - fraction(W)) < 0.01
    expected = spacing * gauss(LAM - W - band[near_fermi]).sum()
    assert abs(slice_rate[W] / expected - 1) < 0.02
assert dynamics[0.8] < dynamics[1.1] < dynamics[1.4]
assert slice_rate[0.8] > slice_rate[1.1] > slice_rate[1.4]

# --- Boltzmann average over the nuclear coordinate, from the parabolas ---
q = np.linspace(-2.0, 2.0, 20001)
for W in (0.0, 0.5, 1.4):
    empty, filled = LAM * q**2, LAM * (q - 1)**2 - W
    boltz = np.exp(-empty / kT)
    average = trapezoid(boltz * expit(-(filled - empty) / kT), q)
    average /= trapezoid(boltz, q)
    assert abs(average / fraction(W) - 1) < 1e-6

# --- Slope, for a deep band and for a band with its bottom at -DEPTH ---
DEPTH = 0.6
step = 1e-3
for bottom in (-6.0, -DEPTH):
    e = np.linspace(bottom, 6.0, 8001)
    minus_df = expit(-e / kT) * expit(e / kT) / kT
    for W in (0.3, 0.8, 1.3, 1.7):
        numeric = (fraction(W + step, bottom=bottom)
                   - fraction(W - step, bottom=bottom)) / (2 * step)
        formula = (trapezoid(minus_df * gauss(LAM - W - e), e)
                   - expit(-bottom / kT) * gauss(LAM - W - bottom))
        assert abs(numeric - formula) < 2e-4

# --- Symmetry, detailed balance, limiting forms ---
for W in (0.1, 0.5, 0.8, 1.2):
    assert abs(fraction(W) + fraction(2 * LAM - W) - 1) < 1e-8
    assert abs(fraction(W) / fraction(-W) / math.exp(W / kT) - 1) < 1e-6
assert abs(fraction(3.0) - 1) < 1e-8
zero_form = math.sqrt(math.pi * kT / (4 * LAM)) * math.exp(-LAM / (4 * kT))
assert abs(fraction(0.0) / zero_form - 1) < 0.1   # next term is of order kT/lam
W_grid = np.linspace(0.0, 2.0, 201)
sharp = 0.5 * erfc((LAM - W_grid) / math.sqrt(4 * LAM * kT))
full = np.array([fraction(W) for W in W_grid])
sharp_error = np.max(np.abs(sharp - full))
assert sharp_error < 0.02                         # thermal width of Fermi edge

# --- Which electrons are transferred ---
def mean_energy(W):
    e = np.linspace(-6.0, 6.0, 8001)
    w = expit(-e / kT) * gauss(LAM - W - e)
    return trapezoid(e * w, e) / trapezoid(w, e)


assert abs(mean_energy(1.4) - (LAM - 1.4)) < 0.01

# --- A shallow band restores the maximum ---
W_fine = np.linspace(0.5, 2.5, 1001)
shallow = np.array([fraction(W, bottom=-DEPTH) for W in W_fine])
W_peak = W_fine[np.argmax(shallow)]
assert abs(W_peak - (LAM + DEPTH / 2)) < 0.01
assert shallow[-1] < 0.01 * shallow.max()

# --- Quantised vibration: part of lam in a stiff mode, initially unexcited ---
LAM_MODE, QUANTUM = 0.1, 0.18
S = LAM_MODE / QUANTUM


def fraction_quantum(W):
    return sum(math.exp(-S) * S**n / math.factorial(n)
               * fraction(W - n * QUANTUM, LAM - LAM_MODE) for n in range(13))


assert abs(fraction_quantum(3.0) - 1) < 1e-6
quantum_curve = [fraction_quantum(W) for W in np.linspace(0, 2, 41)]
assert np.all(np.diff(quantum_curve) > 0)

# --- Trapezoidal tunnelling barrier, all added potential across the layer ---
BARRIER, DECAY = 3.0, 8.0     # eV and 1/nm, rough
position = (np.arange(40) + 0.5) / 40


def fraction_barrier(W):
    e = np.linspace(-4.0, 3.0, 3501)
    height = BARRIER - e[:, None] - W * position[None, :]
    root = np.sqrt(np.maximum(height, 0.0) / BARRIER).mean(axis=1)
    change = np.exp(DECAY * THICK * (1 - root))
    return trapezoid(change * expit(-e / kT) * gauss(LAM - W - e), e)


W_bar = np.linspace(0.0, 1.6, 161)
bar_curve = np.array([fraction_barrier(W) for W in W_bar])
bar_max = bar_curve.max()
bar_left = fraction_barrier(1.4) / bar_max
assert bar_left > 10 * marcus_relative(1.4)

# --- Printed numbers ---
print(f"temperature {TEMP:.0f} K, thermal energy {kT:.5f} eV")
print(f"reorganisation energy {LAM:.2f} eV")
print(f"standard deviation of acceptor level {SIGMA:.4f} eV")
print(f"plateau rate (rough input) {K_PLATEAU:.2e} 1/s")
print(f"level width Gamma {HBAR_EVS * K_PLATEAU:.3e} eV")
print("W (eV) | fraction of plateau | rate (1/s) | one level / its peak"
      " | mean electron energy (eV)")
for W in (0.0, 0.4, 0.8, 1.1, 1.4):
    F = fraction(W)
    print(f"{W:.1f} | {F:.4e} | {F * K_PLATEAU:.4e} | "
          f"{marcus_relative(W):.4e} | {mean_energy(W):+.4f}")
print("exact dynamics: W (eV) | fraction of plateau | slice / slice at 0.8 eV")
for W in dynamics:
    print(f"{W:.1f} | {dynamics[W]:.4f} | {slice_rate[W]/slice_rate[0.8]:.4f}")
print(f"zero-drive closed form, fraction {zero_form:.4e}")
print(f"largest error of erfc form, fraction {sharp_error:.4f}")
print(f"shallow band depth {DEPTH:.2f} eV: maximum at W = {W_peak:.3f} eV")
print(f"shallow band: fraction at maximum {shallow.max():.4f}, "
      f"at W = 2.0 eV {fraction(2.0, bottom=-DEPTH):.4f}")
print(f"stiff mode: quantum {QUANTUM:.2f} eV, its share of lam {LAM_MODE:.2f} eV")
for W in (0.0, 0.8, 1.4):
    print(f"stiff mode / classical rate at W = {W:.1f} eV: "
          f"{fraction_quantum(W) / fraction(W):.4f}")
print(f"barrier {BARRIER:.1f} eV, decay {DECAY:.1f} 1/nm, layer {THICK:.1f} nm")
for W in (0.0, 0.8, 1.1, 1.4):
    print(f"barrier model, rate / constant-coupling plateau at W = {W:.1f} eV: "
          f"{fraction_barrier(W):.4e}")
print(f"barrier model: maximum {bar_max:.3f} at W = "
      f"{W_bar[np.argmax(bar_curve)]:.2f} eV")
print(f"barrier model: rate at 1.4 eV / maximum {bar_left:.3f}")
D_EDGE = 2.0
d_share = 0.5 * erfc((D_EDGE + LAM - 1.4) / math.sqrt(4 * LAM * kT))
print(f"share of electrons from below -{D_EDGE:.1f} eV (rough d-band edge) "
      f"at W = 1.4 eV: {d_share:.1e}")
for W in (0.0, 1.4):
    ratio = fraction(W, th=KB_EV * 320) / fraction(W, th=KB_EV * 280)
    print(f"rate at 320 K / rate at 280 K, W = {W:.1f} eV: {ratio:.4f}")
FIELD_BREAK = 10.0
field = 1.4 / (THICK * 1e-7) / 1e6
print(f"added field at W = 1.4 eV: {field:.1f} MV/cm "
      f"(rough breakdown {FIELD_BREAK:.0f} MV/cm)")
TAU = 1e-12
print(f"plateau rate x solvent time of {TAU * 1e12:.0f} ps (rough): "
      f"{K_PLATEAU * TAU:.1e}")
print("success")
```

Running it gives:

```
temperature 298 K, thermal energy 0.02568 eV
reorganisation energy 0.80 eV
standard deviation of acceptor level 0.2027 eV
plateau rate (rough input) 2.00e+04 1/s
level width Gamma 1.316e-11 eV
W (eV) | fraction of plateau | rate (1/s) | one level / its peak | mean electron energy (eV)
0.0 | 6.1409e-05 | 1.2282e+00 | 4.1457e-04 | +0.0000
0.4 | 2.7235e-02 | 5.4470e+02 | 1.4269e-01 | -0.0550
0.8 | 5.0000e-01 | 1.0000e+04 | 1.0000e+00 | -0.1577
1.1 | 9.2543e-01 | 1.8509e+04 | 3.3446e-01 | -0.3301
1.4 | 9.9803e-01 | 1.9961e+04 | 1.2514e-02 | -0.6012
exact dynamics: W (eV) | fraction of plateau | slice / slice at 0.8 eV
0.8 | 0.4993 | 1.0000
1.1 | 0.9241 | 0.3416
1.4 | 0.9965 | 0.0136
zero-drive closed form, fraction 6.5825e-05
largest error of erfc form, fraction 0.0062
shallow band depth 0.60 eV: maximum at W = 1.102 eV
shallow band: fraction at maximum 0.8560, at W = 2.0 eV 0.0015
stiff mode: quantum 0.18 eV, its share of lam 0.10 eV
stiff mode / classical rate at W = 0.0 eV: 1.6280
stiff mode / classical rate at W = 0.8 eV: 1.0324
stiff mode / classical rate at W = 1.4 eV: 0.9922
barrier 3.0 eV, decay 8.0 1/nm, layer 2.0 nm
barrier model, rate / constant-coupling plateau at W = 0.0 eV: 6.2606e-05
barrier model, rate / constant-coupling plateau at W = 0.8 eV: 1.0420e+00
barrier model, rate / constant-coupling plateau at W = 1.1 eV: 1.9512e+00
barrier model, rate / constant-coupling plateau at W = 1.4 eV: 1.5909e+00
barrier model: maximum 1.958 at W = 1.13 eV
barrier model: rate at 1.4 eV / maximum 0.813
share of electrons from below -2.0 eV (rough d-band edge) at W = 1.4 eV: 2.5e-12
rate at 320 K / rate at 280 K, W = 0.0 eV: 2.9880
rate at 320 K / rate at 280 K, W = 1.4 eV: 0.9987
added field at W = 1.4 eV: 7.0 MV/cm (rough breakdown 10 MV/cm)
plateau rate x solvent time of 1 ps (rough): 2.0e-08
success
```
